# Geometric Series of Electron Levels Bound by a Fixed Supercritical Dipole: a program that tests the result

```python
"""
Result under test: an electron bound by a fixed point dipole p outside a hard
wall of radius r0 has, above the critical moment, levels with
    E_n / E_(n+1) -> exp(2 pi / s),   s = sqrt(-lam - 1/4),
where lam is the lowest eigenvalue of L^2 - 2 p cos(theta) (atomic units).
Binding energy = kappa^2 / 2, and x = kappa * r0 is a zero of K_(i s)(x).
Between the first two critical moments only one channel has such a tower.
The levels are checked by a coupled-channel count of negative eigenvalues
on a logarithmic radial grid, which uses no Bessel function.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import loggamma

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_MEV = 1e3 * const.physical_constants["Hartree energy in eV"][0]
DEBYE = 1e-21 / const.c / (const.e * BOHR)      # one debye in atomic units
ANGSTROM = 1e-10 / BOHR
NM = 1e-9 / BOHR


def angular_eigenvalue(dipole, m=0, index=0, size=40):
    """Eigenvalue of L^2 - 2 p cos(theta) in the Legendre basis."""
    l = np.arange(m, m + size, dtype=float)
    k = l[:-1]
    cosine = np.sqrt(((k + 1)**2 - m**2) / ((2*k + 1) * (2*k + 3)))
    return eigh_tridiagonal(l * (l + 1), -2 * dipole * cosine,
                            eigvals_only=True)[index]


def angular_eigenvalue_grid(dipole, cells=3000):
    """Same lowest m=0 eigenvalue from finite volumes in cos(theta)."""
    h = 2.0 / cells
    edge = -1 + h * np.arange(cells + 1)
    flux = (1 - edge**2) / h**2
    flux[0] = flux[-1] = 0.0
    centre = edge[:-1] + h / 2
    return eigh_tridiagonal(flux[:-1] + flux[1:] - 2 * dipole * centre,
                            -flux[1:-1], eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def critical_dipole(m, index, upper):
    return brentq(lambda p: angular_eigenvalue(p, m, index) + 0.25,
                  0.01, upper)


def log_frequency(dipole):
    return np.sqrt(-angular_eigenvalue(dipole) - 0.25)


T_STEP = 0.05
T_GRID = np.arange(0, 45, T_STEP)
T_WEIGHT = np.full(T_GRID.size, T_STEP)
T_WEIGHT[0] /= 2


def bessel_k_imaginary(s, x):
    """K_(i s)(x) from its integral over exp(-x cosh t) cos(s t)."""
    x = np.atleast_1d(x)
    return np.exp(-np.outer(x, np.cosh(T_GRID))) @ (
        T_WEIGHT * np.cos(s * T_GRID))


CHANNELS = 6
l_all = np.arange(CHANNELS + 2, dtype=float)
off = (l_all[:-1] + 1) / np.sqrt((2*l_all[:-1] + 1) * (2*l_all[:-1] + 3))
cos_big = np.diag(off, 1) + np.diag(off, -1)
COS = cos_big[:CHANNELS, :CHANNELS]
P2 = 1.5 * (cos_big @ cos_big)[:CHANNELS, :CHANNELS] - 0.5*np.eye(CHANNELS)
L2 = np.diag(l_all[:CHANNELS] * (l_all[:CHANNELS] + 1))
ONE = np.eye(CHANNELS)


def count_levels(kappa, dipole, r0, quadrupole=0.0, polarizability=0.0,
                 rotor=0.0, step=0.02):
    """Number of levels bound more deeply than kappa^2/2 (matrix inertia)."""
    r = np.exp(np.arange(np.log(r0) + step, np.log(25 / kappa), step))
    r = r[:, None, None]
    potential = (0.25 * ONE + L2 - 2 * dipole * COS
                 - 2 * quadrupole * P2 / r - polarizability * ONE / r**2
                 + kappa**2 * r**2 * ONE + 2 * rotor * r**2 * L2)
    blocks = 2 * ONE + step**2 * potential
    inverse = np.zeros((CHANNELS, CHANNELS))
    negative = 0
    for block in blocks:
        w, v = np.linalg.eigh(block - inverse)
        negative += int((w < 0).sum())
        inverse = (v / w) @ v.T
    return negative


def level_kappa(n, dipole, r0, **extra):
    """kappa of the n-th level (n = 1 deepest) by bisection on the count."""
    low, high = -19.0, 0.0
    for _ in range(21):
        middle = (low + high) / 2
        if count_levels(np.exp(middle), dipole, r0, **extra) >= n:
            low = middle
        else:
            high = middle
    return np.exp((low + high) / 2)


def binding_mev(kappa):
    return 0.5 * kappa**2 * HARTREE_MEV


# Model parameters
dipole_debye, wall_nm = 4.0, 0.2
quadrupole_da, polarizability_a3 = 3.0, 8.0
rotor_mev, temperature, pressure_torr = 0.02, 300.0, 1.0
p = dipole_debye * DEBYE
r0 = wall_nm * NM

# Angular problem and critical moments
lam = angular_eigenvalue(p)
lam_grid = angular_eigenvalue_grid(p)
assert abs(lam - lam_grid) < 1e-5
p_first = critical_dipole(0, 0, 3.0)
p_pi = critical_dipole(1, 0, 10.0)
p_sigma = critical_dipole(0, 1, 20.0)
assert abs(angular_eigenvalue_grid(p_first) + 0.25) < 1e-5
assert p_first < p < p_pi < p_sigma
assert count_levels(1e-7, 0.98 * p_first, r0) == 0
assert count_levels(1e-7, 2.0 * DEBYE, r0) >= 1

# Levels of the hard-wall dipole
s = log_frequency(p)
phi = loggamma(1 + 1j * s).imag
limit_ratio = np.exp(2 * np.pi / s)
numbers = np.arange(1, 6)
x_formula = 2 * np.exp((phi - numbers * np.pi) / s)
x = np.array([np.exp(brentq(
    lambda y: bessel_k_imaginary(s, np.exp(y))[0],
    np.log(guess) - 1, np.log(guess) + 1, xtol=1e-14, rtol=1e-14))
    for guess in x_formula])
kappa = x / r0
energy = binding_mev(kappa)
assert np.all(np.abs(x_formula / x - 1) < x**2 + 1e-9)
for n, k in zip(numbers, kappa):
    assert count_levels(k * 0.998, p, r0) == n
    assert count_levels(k * 1.002, p, r0) == n - 1
log_deviation = np.log(energy[:-1] / energy[1:]) - 2 * np.pi / s
predicted = (x[:-1]**2 - x[1:]**2) / (2 * (1 + s**2))
assert np.all(np.abs(log_deviation[:2] / predicted[:2] - 1) < 0.01)

# Mean radii by quadrature with the radial density r * K^2
radius_nm = []
for x_n, k in zip(x, kappa):
    grid = np.exp(np.linspace(np.log(x_n), np.log(30), 1500))
    density = grid**2 * bessel_k_imaginary(s, grid)**2
    radius_nm.append((grid * density).sum() / density.sum() / k / NM)
radius_nm = np.array(radius_nm)
assert abs(radius_nm[3] / radius_nm[2] / np.exp(np.pi / s) - 1) < 1e-3
field = energy * 1e-3 / (radius_nm * 1e-7) / 1e6

# Faster-decaying terms: levels move, the limiting ratio stays
variants = {
    "quadrupole": dict(quadrupole=quadrupole_da * DEBYE * ANGSTROM),
    "polarization": dict(polarizability=polarizability_a3 * ANGSTROM**3)}
changed = {}
for name, extra in variants.items():
    e = binding_mev(np.array([level_kappa(n, p, r0, **extra)
                              for n in range(1, 5)]))
    deviation = np.abs(np.log(e[:-1] / e[1:]) - 2 * np.pi / s)
    assert deviation[2] < 2e-3 and deviation[2] < deviation[0]
    changed[name] = e

# Free rotation, total angular momentum zero: the tower ends
rotor = rotor_mev / HARTREE_MEV
rotor_counts = [count_levels(k * 0.998, p, r0, rotor=rotor)
                for k in kappa[3:5]]
assert rotor_counts[0] == rotor_counts[1] < 4
rotor_energy = [binding_mev(level_kappa(n, p, r0, rotor=rotor))
                for n in range(1, rotor_counts[1] + 1)]

thermal_mev = 1e3 * const.k * temperature / const.e
spacing_nm = 1e9 * (const.k * temperature
                    / (pressure_torr * const.torr))**(1 / 3)

print(f"dipole moment: {dipole_debye:.1f} D = {p:.4f} e*a0")
print(f"wall radius: {wall_nm:.2f} nm = {r0:.4f} a0")
print(f"first critical moment: {p_first/DEBYE:.4f} D = {p_first:.5f} e*a0")
print(f"next critical moment (m=+-1): {p_pi/DEBYE:.3f} D")
print(f"second m=0 critical moment: {p_sigma/DEBYE:.3f} D")
print(f"angular eigenvalue, Legendre basis: {lam:.6f}")
print(f"angular eigenvalue, finite volumes: {lam_grid:.6f}")
print(f"inverse-square strength -lambda: {-lam:.5f}")
print(f"s: {s:.6f}; arg Gamma(1+is): {phi:.6f} rad")
print(f"limiting energy ratio: {limit_ratio:.3f}")
print(f"limiting radius ratio: {np.exp(np.pi/s):.4f}")
for i, n in enumerate(numbers):
    print(f"level {n}: x = {x[i]:.6e}, small-x formula {x_formula[i]:.6e}")
    print(f"  binding {energy[i]:.5e} meV, mean radius {radius_nm[i]:.4g} nm")
for i in range(4):
    print(f"E{i+1}/E{i+2}: {energy[i]/energy[i+1]:.4f}")
for i in range(2):
    print(f"log-ratio excess {i+1}: {log_deviation[i]:.4e}, "
          f"formula {predicted[i]:.4e}")
for d in (2.0, 3.0, 4.0, 6.0, 8.0):
    sd = log_frequency(d * DEBYE)
    print(f"at {d:.0f} D: s = {sd:.4f}, ratio = {np.exp(2*np.pi/sd):.4g}")
print(f"quadrupole used: {quadrupole_da:.1f} D*angstrom")
print(f"polarizability used: {polarizability_a3:.1f} angstrom^3")
for name, e in changed.items():
    print(f"with {name}: E1 = {e[0]:.4g} meV, E2 = {e[1]:.4g} meV")
    print(f"  E1/E2 = {e[0]/e[1]:.1f}, E2/E3 = {e[1]/e[2]:.1f}, "
          f"E3/E4 = {e[2]/e[3]:.1f}")
print(f"rotational constant used: {rotor_mev:.3f} meV")
print(f"levels deeper than 0.996*E4, 0.996*E5, rotor: {rotor_counts}")
for i, e in enumerate(rotor_energy):
    print(f"rotor level {i+1}: binding {e:.4g} meV")
print(f"thermal energy at {temperature:.0f} K: {thermal_mev:.2f} meV")
for i in range(2):
    print(f"field scale, level {i+1}: {field[i]:.3e} MV/cm")
print(f"neighbour distance at {pressure_torr:.0f} Torr: {spacing_nm:.1f} nm")
print(f"uniform dielectric constant ending tower: {p/p_first:.3f}")
print("every check passed")
```

Running it gives:

```
dipole moment: 4.0 D = 1.5737 e*a0
wall radius: 0.20 nm = 3.7795 a0
first critical moment: 1.6250 D = 0.63931 e*a0
next critical moment (m=+-1): 9.638 D
second m=0 critical moment: 19.182 D
angular eigenvalue, Legendre basis: -1.179013
angular eigenvalue, finite volumes: -1.179012
inverse-square strength -lambda: 1.17901
s: 0.963853; arg Gamma(1+is): -0.304540 rad
limiting energy ratio: 677.779
limiting radius ratio: 26.0342
level 1: x = 5.603283e-02, small-x formula 5.601004e-02
  binding 2.99053e+00 meV, mean radius 3.416 nm
level 2: x = 2.151405e-03, small-x formula 2.151404e-03
  binding 4.40867e-03 meV, mean radius 88.89 nm
level 3: x = 8.263763e-05, small-x formula 8.263763e-05
  binding 6.50457e-06 meV, mean radius 2314 nm
level 4: x = 3.174197e-06, small-x formula 3.174197e-06
  binding 9.59689e-09 meV, mean radius 6.025e+04 nm
level 5: x = 1.219242e-07, small-x formula 1.219242e-07
  binding 1.41593e-11 meV, mean radius 1.569e+06 nm
E1/E2: 678.3298
E2/E3: 677.7797
E3/E4: 677.7789
E4/E5: 677.7789
log-ratio excess 1: 8.1247e-04, formula 8.1260e-04
log-ratio excess 2: 1.1979e-06, formula 1.1979e-06
at 2 D: s = 0.3394, ratio = 1.097e+08
at 3 D: s = 0.6991, ratio = 8005
at 4 D: s = 0.9639, ratio = 677.8
at 6 D: s = 1.3883, ratio = 92.36
at 8 D: s = 1.7379, ratio = 37.17
quadrupole used: 3.0 D*angstrom
polarizability used: 8.0 angstrom^3
with quadrupole: E1 = 3.787 meV, E2 = 0.005584 meV
  E1/E2 = 678.2, E2/E3 = 677.7, E3/E4 = 677.7
with polarization: E1 = 9.837 meV, E2 = 0.01406 meV
  E1/E2 = 699.4, E2/E3 = 677.8, E3/E4 = 677.7
rotational constant used: 0.020 meV
levels deeper than 0.996*E4, 0.996*E5, rotor: [2, 2]
rotor level 1: binding 2.977 meV
rotor level 2: binding 1.009e-07 meV
thermal energy at 300 K: 25.85 meV
field scale, level 1: 8.755e-03 MV/cm
field scale, level 2: 4.959e-07 MV/cm
neighbour distance at 1 Torr: 31.4 nm
uniform dielectric constant ending tower: 2.462
every check passed
```
